# Why an antibonding valence-band top favours defect tolerance for cation vacancies: a program that tests the result

```python
"""Defect tolerance in a tight-binding crystal with cation vacancies.

Result under test: a chain has anion p orbitals (level e_p), filled cation
s orbitals (e_s < e_p) and empty cation p orbitals c (e_c > e_p). Each cation
has a strong bond 1 and a weak bond 2, with s couplings s1, -s2 and c couplings
c1, c2. The s coupling is moderate: (s1+s2)**2 < (e_c-e_p)*(e_c-e_s). Then, with
g_s = 1/(E-e_s) and g_c = 1/(e_c-E), a cation vacancy has a level between the
valence-band top E_v and e_c if and only if, at E = E_v,
    g_c*c1*(c1-c2) > g_s*s1*(s1+s2).
An antibonding top (E_v > e_p) alone brings the level near the band; the
condition above decides whether it merges. In any dimension no state lies
between E_star (top of the anion-plus-s block) and e_c.
All energies are in eV. Matrices are diagonalized as the independent side.
"""
import itertools
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
e_p, e_s, e_c = 0.0, -6.0, 4.0
c1, c2 = 2.0, 0.5
ratio = c2 / c1            # the s couplings use the same weak/strong ratio
n_cells = 160              # even, so that k = pi is sampled


def chain_matrix(s1):
    """Periodic chain; orbital order: all anions, all s, all c."""
    n = n_cells
    s2 = ratio * s1
    h = np.diag(np.repeat([e_p, e_s, e_c], n))
    for j in range(n):
        right = (j + 1) % n
        for anion, orbital, coupling in (
                (j, n + j, s1), (right, n + j, -s2),
                (j, 2 * n + j, c1), (right, 2 * n + j, c2)):
            h[anion, orbital] = h[orbital, anion] = coupling
    return h


def remove_cation(h):
    """Delete both orbitals of cation 0; anion 0 loses its strong bond."""
    keep = np.delete(np.arange(3 * n_cells), [n_cells, 2 * n_cells])
    return h[np.ix_(keep, keep)]


def g_pair(energy):
    return 1 / (energy - e_s), 1 / (e_c - energy)


def band_top(s1, with_c=True):
    def f(energy):
        gs, gc = g_pair(energy)
        down = gc * (c1 - c2)**2 if with_c else 0.0
        return e_p + gs * (s1 * (1 + ratio))**2 - down - energy
    return brentq(f, e_s + 1e-6, e_c - 1e-6, xtol=1e-13)


def gap_margin(s1):
    """Positive when a vacancy level above the band top is predicted."""
    gs, gc = g_pair(band_top(s1))
    return gc * c1 * (c1 - c2) - gs * s1**2 * (1 + ratio)


def end_terms(s1, energy):
    gs, gc = g_pair(energy)
    shift = gc * c1**2 - gs * s1**2
    hop = -(gs * ratio * s1**2 + gc * c1 * c2)
    return shift, hop


def vacancy_level(s1):
    if gap_margin(s1) <= 0:
        return None

    def f(energy):
        gs, gc = g_pair(energy)
        shift, hop = end_terms(s1, energy)
        return (e_p + gs * (ratio * s1)**2 - gc * c2**2
                + hop**2 / shift - energy)
    return brentq(f, band_top(s1), e_c - 1e-5, xtol=1e-13)


s_onset = (c1 - c2) / (1 + ratio) * np.sqrt((e_p - e_s) / (e_c - e_p))
s_merge = brentq(gap_margin, 1.0, 3.0, xtol=1e-12)

print(f"levels e_p, e_s, e_c = {e_p:.1f}, {e_s:.1f}, {e_c:.1f} eV")
print(f"couplings c1, c2 = {c1:.2f}, {c2:.2f} eV; s2/s1 = {ratio:.2f}")
print(f"cells in the chain = {n_cells}")
print(f"antibonding onset at s1 = {s_onset:.4f} eV")
print(f"vacancy level merges at s1 = {s_merge:.4f} eV")

heights = []
for s1 in (0.0, 1.0, s_onset, 1.8, 2.4):
    h = chain_matrix(s1)
    values, vectors = np.linalg.eigh(h)
    n_valence = int(np.sum(values < e_c))
    assert n_valence == 2 * n_cells
    top, bottom = values[n_valence - 1], values[n_valence]
    assert abs(top - band_top(s1)) < 1e-9

    # Bond energies of the top state, taken from its eigenvector.
    v = vectors[:, n_valence - 1]
    a, s, c = np.split(v, 3)
    s_block = h[:n_cells, n_cells:2 * n_cells]
    c_block = h[:n_cells, 2 * n_cells:]
    bond_s = 2 * a @ s_block @ s
    bond_c = 2 * a @ c_block @ c
    assert abs(bond_s + bond_c - 2 * (a @ a) * (top - e_p)) < 1e-8
    assert bond_s > -1e-10 and bond_c < 0

    vac, vec = np.linalg.eigh(remove_cation(h))
    assert np.sum(vac < e_c) == 2 * n_cells - 1
    in_gap = np.where((vac > top + 1e-8) & (vac < bottom - 1e-8))[0]
    e_star = band_top(s1, with_c=False)
    assert not np.any((vac > e_star + 1e-8) & (vac < e_c - 1e-8))
    level = vacancy_level(s1)
    print(f"s1 = {s1:.4f} eV: E_v = {top:.4f}, E_c = {bottom:.4f} eV")
    print(f"  gap = {bottom - top:.4f} eV, bound E_star = {e_star:.4f} eV")
    print(f"  top-state bond energy: s-p {bond_s:.4f}, c-p {bond_c:.4f} eV")
    if level is None:
        assert len(in_gap) == 0
        heights.append(0.0)
        # Energy distribution of the dangling orbital in the upper band.
        window = (vac > e_s) & (vac < e_c)
        weight = vec[0, window]**2
        mean = np.sum(weight * vac[window]) / weight.sum()
        assert mean < top and weight.max() < 0.05
        print("  vacancy levels in the gap = 0")
        print(f"  dangling orbital: weight in upper valence band "
              f"{weight.sum():.4f}")
        print(f"  its mean energy there = {mean:.4f} eV, "
              f"{top - mean:.4f} eV below E_v")
        print(f"  largest weight in one state = {weight.max():.4f}")
    else:
        assert len(in_gap) == 1
        i = in_gap[0]
        assert abs(vac[i] - level) < 1e-7
        shift, hop = end_terms(s1, level)
        decay = vec[n_cells - 1, i] / vec[0, i]
        assert abs(decay - hop / shift) < 1e-6
        heights.append(vac[i] - top)
        print(f"  vacancy level = {vac[i]:.4f} eV, "
              f"{vac[i] - top:.4f} eV above E_v")
        print(f"  decay ratio q = {decay:.4f}, "
              f"weight on dangling orbital = {vec[0, i]**2:.4f}")
        if s1 == 0.0:
            assert abs(vac[i] - e_p) < 1e-9
            assert abs(vec[0, i]**2 - (1 - ratio**2)) < 1e-8

assert all(x > y for x, y in zip(heights, heights[1:]))
assert s_onset < s_merge
print(f"level height without s orbitals = {heights[0] / HARTREE:.5f} hartree")
print(f"level height at antibonding onset = {heights[2] / HARTREE:.5f} hartree")

# The merging point is bracketed by direct diagonalization.
for factor, expected in ((0.97, 1), (1.03, 0)):
    s1 = factor * s_merge
    top = np.linalg.eigvalsh(chain_matrix(s1))[2 * n_cells - 1]
    vac = np.linalg.eigvalsh(remove_cation(chain_matrix(s1)))
    count = int(np.sum((vac > top + 1e-7) & (vac < e_c)))
    assert count == expected
    print(f"s1 = {factor:.2f} x merging value: levels in gap = {count}")

# Values of x = g_s*s1^2/(g_c*c1^2) at the two turning points.
x_values = []
for s1 in (s_onset, s_merge):
    top = np.linalg.eigvalsh(chain_matrix(s1))[2 * n_cells - 1]
    gs, gc = g_pair(top)
    x_values.append(gs * s1**2 / (gc * c1**2))
r_factor = (1 - ratio) / (1 + ratio)
assert np.allclose(x_values, [r_factor**2, r_factor], atol=1e-8)
print(f"x at onset = {x_values[0]:.4f}, x at merging = {x_values[1]:.4f}")

# Cubic lattice: cation s, px, py, pz and one sigma orbital on each bond.
side, t_s, t_c = 4, 0.8, 1.0
sites = list(itertools.product(range(side), repeat=3))
number = {site: i for i, site in enumerate(sites)}
size = 7 * len(sites)
cubic = np.zeros((size, size))
for site, i in number.items():
    cubic[7 * i, 7 * i] = e_s
    for axis in range(3):
        p_orb, anion = 7 * i + 1 + axis, 7 * i + 4 + axis
        cubic[p_orb, p_orb], cubic[anion, anion] = e_c, e_p
        other = list(site)
        other[axis] = (other[axis] + 1) % side
        j = number[tuple(other)]
        for orbital, coupling in ((7 * i, t_s), (7 * j, -t_s),
                                  (p_orb, t_c), (7 * j + 1 + axis, t_c)):
            cubic[anion, orbital] = cubic[orbital, anion] = coupling

perfect = np.linalg.eigvalsh(cubic)
top3 = perfect[perfect < e_c - 1e-7].max()
bottom3 = perfect[perfect > e_c - 1e-7].min()
formula3 = (e_p + e_s) / 2 + np.sqrt(((e_p - e_s) / 2)**2 + 12 * t_s**2)
assert abs(top3 - formula3) < 1e-9 and abs(bottom3 - e_c) < 1e-9
print(f"cubic lattice: {len(sites)} cells, t_s = {t_s:.1f}, t_c = {t_c:.1f} eV")
print(f"  E_v = {top3:.4f} eV, E_c = {bottom3:.4f} eV")
for missing in ([(0, 0, 0)], [(0, 0, 0), (1, 0, 0), (0, 1, 0)]):
    gone = [7 * number[m] + q for m in missing for q in range(4)]
    keep = np.delete(np.arange(size), gone)
    vac = np.linalg.eigvalsh(cubic[np.ix_(keep, keep)])
    count = int(np.sum((vac > top3 + 1e-8) & (vac < bottom3 - 1e-8)))
    assert count == 0
    print(f"  cations removed = {len(missing)}: levels in gap = {count}")

print("tests ok")
```

Running it gives:

```
levels e_p, e_s, e_c = 0.0, -6.0, 4.0 eV
couplings c1, c2 = 2.00, 0.50 eV; s2/s1 = 0.25
cells in the chain = 160
antibonding onset at s1 = 1.4697 eV
vacancy level merges at s1 = 2.0741 eV
s1 = 0.0000 eV: E_v = -0.5000, E_c = 4.5000 eV
  gap = 5.0000 eV, bound E_star = 0.0000 eV
  top-state bond energy: s-p 0.0000, c-p -0.9000 eV
  vacancy level = 0.0000 eV, 0.5000 eV above E_v
  decay ratio q = -0.2500, weight on dangling orbital = 0.9375
s1 = 1.0000 eV: E_v = -0.2565, E_c = 4.5153 eV
  gap = 4.7718 eV, bound E_star = 0.2500 eV
  top-state bond energy: s-p 0.4644, c-p -0.9024 eV
  vacancy level = 0.0494 eV, 0.3059 eV above E_v
  decay ratio q = -0.3476, weight on dangling orbital = 0.8686
s1 = 1.4697 eV: E_v = -0.0000, E_c = 4.5340 eV
  gap = 4.5340 eV, bound E_star = 0.5178 eV
  top-state bond energy: s-p 0.9114, c-p -0.9114 eV
  vacancy level = 0.1335 eV, 0.1335 eV above E_v
  decay ratio q = -0.5081, weight on dangling orbital = 0.7060
s1 = 1.8000 eV: E_v = 0.2190, E_c = 4.5525 eV
  gap = 4.3335 eV, bound E_star = 0.7500 eV
  top-state bond energy: s-p 1.2638, c-p -0.9238 eV
  vacancy level = 0.2519 eV, 0.0329 eV above E_v
  decay ratio q = -0.7220, weight on dangling orbital = 0.4192
s1 = 2.4000 eV: E_v = 0.6726, E_c = 4.5999 eV
  gap = 3.9273 eV, bound E_star = 1.2426 eV
  top-state bond energy: s-p 1.9195, c-p -0.9623 eV
  vacancy levels in the gap = 0
  dangling orbital: weight in upper valence band 0.9874
  its mean energy there = 0.0083 eV, 0.6643 eV below E_v
  largest weight in one state = 0.0087
level height without s orbitals = 0.01837 hartree
level height at antibonding onset = 0.00491 hartree
s1 = 0.97 x merging value: levels in gap = 1
s1 = 1.03 x merging value: levels in gap = 0
x at onset = 0.3600, x at merging = 0.6000
cubic lattice: 64 cells, t_s = 0.8, t_c = 1.0 eV
  E_v = 1.0841 eV, E_c = 4.0000 eV
  cations removed = 1: levels in gap = 0
  cations removed = 3: levels in gap = 0
tests ok
```
